# Counting CP Phases in Lepton Mixing and Building the Jarlskog Invariant

**Setting.** There are \(n\) charged leptons \(\ell_\alpha\) and \(n\) light neutrinos \(\nu_i\) with masses \(m_i\). The left-handed charged current contains

\[
\sum_{\alpha,i}\bar\ell_\alpha\gamma^\mu P_L\,U_{\alpha i}\,\nu_i\,W^-_\mu+\text{h.c.},\qquad \nu_\alpha=\sum_iU_{\alpha i}\nu_i ,
\]

with \(U\) unitary. Unless stated otherwise, all masses are non-zero and different within each sector, and \(U\) is generic: no element vanishes, so in particular it does not split into blocks that mix separate groups of leptons. Natural units are used, with masses in an arbitrary unit \(m_0\).

## Part (a): Dirac neutrinos

**Question.** How many angles and how many physical phases does \(U\) contain if the neutrinos are Dirac fields?

**Answer.** A complex \(n\times n\) matrix has \(2n^2\) real parameters. The condition \(U^\dagger U=1\) equates two Hermitian matrices and so imposes \(n^2\) real conditions, leaving \(n^2\) parameters.

To separate angles from phases, move away from a real orthogonal matrix \(O\) by writing \(U=Oe^{iK}\), where \(K=S+iA\) is Hermitian, \(S\) is real symmetric and \(A\) is real antisymmetric. The part \(A\) keeps \(U\) real and supplies the angles; \(S\) makes \(U\) complex and supplies the phases:

\[
\text{angles: }\frac{n(n-1)}2,\qquad \text{phases: }\frac{n(n+1)}2 .
\]

Some phases depend only on how the fields are defined. Put \(\ell_\alpha=e^{ia_\alpha}\ell'_\alpha\) and \(\nu_i=e^{ib_i}\nu'_i\), rotating left- and right-handed components together. Dirac mass terms are unchanged, while

\[
U'_{\alpha i}=e^{-ia_\alpha}U_{\alpha i}e^{ib_i}.
\]

Near \(O\), with \(a\) and \(b\) now the diagonal matrices of small phases, the change is \(-i(aO-Ob)=-iO(O^TaO-b)\). The bracket is real and symmetric, so rephasing removes phases and no angles.

Of the \(2n\) field phases, those with \(U'=U\) remove nothing. They require \(a_\alpha=b_i\) wherever \(U_{\alpha i}\neq0\). Since \(U\) has no separate blocks, all \(a_\alpha\) and \(b_i\) must then be equal. One common phase is inert and \(2n-1\) are effective:

\[
N_{\rm D}=\frac{n(n+1)}2-(2n-1)=\frac{n^2-3n+2}2=\frac{(n-1)(n-2)}2 .
\]

Two generations have no Dirac phase; three have one. This counts the parameters of the general matrix. A special \(U\) can carry fewer: for \(n=3\) a single vanishing element makes the phase removable, as part (d) shows.

## Part (b): Majorana neutrinos

**Question.** Repeat the count for Majorana neutrinos. What changes if one of them is massless?

**Answer.** The mass term is now \(\tfrac12m_i\nu_i^TC\nu_i+\text{h.c.}\), up to an overall sign convention. It contains \(\nu_i\) twice without conjugation, so rephasing multiplies it by \(e^{2ib_i}\). Keeping \(m_i\) real and positive requires \(e^{2ib_i}=1\), which leaves only a sign. The \(n\) charged-lepton phases remain free, and none is inert because every row of \(U\) has a non-zero element. Hence

\[
N_{\rm M}=\frac{n(n+1)}2-n=\frac{n(n-1)}2,\qquad N_{\rm M}-N_{\rm D}=n-1 .
\]

The \(n-1\) additional phases are the Majorana phases. For \(n=3\) they can be written as a right-hand factor \(\mathrm{diag}(1,e^{i\alpha_{21}/2},e^{i\alpha_{31}/2})\).

If one neutrino is massless, its phase \(b_i\) is unconstrained and removes one more parameter. For \(n=3\) this leaves two phases instead of three.

The mass matrices give the same counts. In the charged-lepton mass basis, with \(D=\mathrm{diag}(m_i)\), they are

\[
H=UD^2U^\dagger\ \text{(Dirac)},\qquad M=U^*DU^\dagger\ \text{(Majorana)}.
\]

Hermitian \(H\) has \(n(n-1)/2\) off-diagonal phases, of which \(n-1\) relative lepton phases can be removed. Symmetric \(M\) has \(n(n+1)/2\) phases, of which \(n\) can be removed. Numerical ranks of the derivatives of \(H\) and \(M\) confirm both formulas for \(n=2\) to 5, giving 0, 1, 3, 6 Dirac phases and 1, 3, 6, 10 phases for Majorana neutrinos.

## Part (c): a rephasing invariant

**Question.** For \(n=3\), construct from \(U\) a quantity that is unchanged by Dirac rephasing and odd under \(U\to U^*\). How many independent values does it take?

**Answer.** Each row and column label must appear as often with \(U\) as with \(U^*\), so that its phase cancels. The simplest such product that need not be real is

\[
Q_{\alpha\beta;ij}=U_{\alpha i}U_{\beta j}U^*_{\alpha j}U^*_{\beta i}.
\]

Exchanging \(i\) and \(j\) gives \(Q_{\alpha\beta;ji}=Q^*_{\alpha\beta;ij}\), and \(Q_{\alpha\beta;ii}\) is real. For \(\alpha\ne\beta\), orthogonality of the rows gives

\[
\sum_jQ_{\alpha\beta;ij}=U_{\alpha i}U^*_{\beta i}\sum_jU_{\beta j}U^*_{\alpha j}=0 .
\]

The imaginary part for \(i=1\) reads \(\mathrm{Im}\,Q_{12}+\mathrm{Im}\,Q_{13}=0\), and for \(i=2\) it reads \(\mathrm{Im}\,Q_{21}+\mathrm{Im}\,Q_{23}=0\), with the row labels suppressed. Therefore

\[
\mathrm{Im}\,Q_{12}=\mathrm{Im}\,Q_{23}=\mathrm{Im}\,Q_{31}.
\]

Orthogonality of the columns gives the same cyclic rule for the row pairs \(e\mu,\mu\tau,\tau e\). Up to sign there is one value, the Jarlskog invariant

\[
J=\mathrm{Im}\left(U_{e1}U_{\mu2}U^*_{e2}U^*_{\mu1}\right).
\]

It is also an area. The numbers \(z_i=U_{ei}U^*_{\mu i}\) sum to zero and form a triangle in the complex plane. Its area is \(\tfrac12|\mathrm{Im}(z_1z_2^*)|=|J|/2\), because \(z_1z_2^*=Q_{e\mu;12}\).

## Part (d): angles and the CP condition

**Question.** Let \(c_{ij}=\cos\theta_{ij}\), \(s_{ij}=\sin\theta_{ij}\), with angles from 0 to \(90^\circ\), and

\[
U=\begin{pmatrix}1&0&0\\0&c_{23}&s_{23}\\0&-s_{23}&c_{23}\end{pmatrix}
\begin{pmatrix}c_{13}&0&s_{13}e^{-i\delta}\\0&1&0\\-s_{13}e^{i\delta}&0&c_{13}\end{pmatrix}
\begin{pmatrix}c_{12}&s_{12}&0\\-s_{12}&c_{12}&0\\0&0&1\end{pmatrix}.
\]

Find \(J\) and its largest modulus. Does \(J=0\) guarantee that \(U\) can be made real by Dirac rephasing?

**Answer.** Multiplying the matrices gives

\[
U_{e1}=c_{12}c_{13},\quad U_{e2}=s_{12}c_{13},
\]
\[
U_{\mu1}=-s_{12}c_{23}-c_{12}s_{23}s_{13}e^{i\delta},\quad
U_{\mu2}=c_{12}c_{23}-s_{12}s_{23}s_{13}e^{i\delta}.
\]

The product needed is

\[
\begin{aligned}
U_{\mu2}U^*_{\mu1}={}&-c_{12}s_{12}c_{23}^2-c_{12}^2c_{23}s_{23}s_{13}e^{-i\delta}\\
&+s_{12}^2c_{23}s_{23}s_{13}e^{i\delta}+c_{12}s_{12}s_{23}^2s_{13}^2 .
\end{aligned}
\]

Its imaginary part is \((c_{12}^2+s_{12}^2)c_{23}s_{23}s_{13}\sin\delta\). Multiplication by \(U_{e1}U_{e2}=c_{12}s_{12}c_{13}^2\) gives

\[
J=c_{12}s_{12}\,c_{23}s_{23}\,c_{13}^2s_{13}\,\sin\delta .
\]

The factors vary independently. The first two products are at most \(\tfrac12\) each. The function \((1-x^2)x\) with \(x=s_{13}\) has zero slope at \(x=1/\sqrt3\), where it equals \(2/(3\sqrt3)\). Thus

\[
|J|_{\max}=\frac12\cdot\frac12\cdot\frac2{3\sqrt3}=\frac1{6\sqrt3}\approx0.0962 .
\]

Now let \(J=0\). If no element of \(U\) vanishes, rephase the first row and column to be real and positive. Every quartet \(Q_{e\beta;1j}=U_{e1}U_{\beta j}U^*_{ej}U^*_{\beta1}\) is real, so every remaining \(U_{\beta j}\) is real.

If an element vanishes, relabel the leptons so that it is \(U_{e3}\). Rephase \(U_{e1},U_{e2},U_{\mu3},U_{\tau3}\) to be non-negative. A real rotation of rows \(\mu,\tau\) brings the third column to \((0,0,1)^T\), and a real rotation of columns 1, 2 brings the first row to \((1,0,0)\). Unitarity then leaves a diagonal matrix \(\mathrm{diag}(1,e^{i\chi},1)\). Let \(c,s\) be the cosine and sine of the column rotation and \(c',s'\) those of the row rotation. Undoing both gives

\[
U=\begin{pmatrix}1&0&0\\0&c'&s'\\0&-s'&c'\end{pmatrix}
\begin{pmatrix}1&0&0\\0&e^{i\chi}&0\\0&0&1\end{pmatrix}
\begin{pmatrix}c&s&0\\-s&c&0\\0&0&1\end{pmatrix}
=\begin{pmatrix}c&s&0\\-c's\,e^{i\chi}&c'c\,e^{i\chi}&s'\\s's\,e^{i\chi}&-s'c\,e^{i\chi}&c'\end{pmatrix},
\]

so \(e^{i\chi}\) multiplies the whole block of rows \(\mu,\tau\) and columns 1, 2, and nothing else. Multiplying rows \(\mu,\tau\) by \(e^{-i\chi}\) and column 3 by \(e^{i\chi}\) cancels it, because \(U_{e3}=0\). Rephasing \(\mu,\tau\) and \(\nu_3\) together removes \(\chi\) and leaves \(U\) real.

So \(J=0\) does guarantee a real form. Conversely, a real \(U\) has \(J=0\), and rephasing cannot change \(J\). Since CP replaces \(U\) by \(U^*\) up to rephasing, \(J\ne0\) is the condition for CP violation with three non-degenerate Dirac neutrinos.

## Part (e): masses and oscillations

**Question.** Express \(\mathrm{Im}(H_{e\mu}H_{\mu\tau}H_{\tau e})\) through \(J\) and \(\Delta_{ij}=m_i^2-m_j^2\). Then find the difference between \(P(\nu_e\to\nu_\mu)\) and its antineutrino counterpart in vacuum.

**Answer.** For \(\alpha\neq\beta\), row orthogonality allows \(m_1^2\) to be subtracted from every squared mass:

\[
H_{\alpha\beta}=\Delta_{21}U_{\alpha2}U^*_{\beta2}+\Delta_{31}U_{\alpha3}U^*_{\beta3}.
\]

In the triple product, the terms in \(\Delta_{21}^3\) and \(\Delta_{31}^3\) are real. A term in \(\Delta_{21}^2\Delta_{31}\) takes index 3 from one factor. If that factor is \(H_{e\mu}\), the term contains \(|U_{\tau2}|^2Q_{e\mu;32}\), with imaginary part \(-J|U_{\tau2}|^2\). The other two choices give \(-J|U_{e2}|^2\) and \(-J|U_{\mu2}|^2\), and the three add to \(-J\). Exchanging indices 2 and 3 gives \(+J\) for \(\Delta_{21}\Delta_{31}^2\). Hence

\[
\mathrm{Im}(H_{e\mu}H_{\mu\tau}H_{\tau e})=J\Delta_{21}\Delta_{31}(\Delta_{31}-\Delta_{21})=J\Delta_{21}\Delta_{31}\Delta_{32}.
\]

It vanishes if two neutrinos are degenerate. The corresponding columns of \(U\) may then be mixed by any unitary \(2\times2\) matrix, which can be chosen to make one element zero, and part (d) removes the phase.

For ultrarelativistic, coherent neutrinos of energy \(E\) after a distance \(L\), let \(\varphi_{ij}=\Delta_{ij}L/2E\). The amplitude \(\sum_iU_{\mu i}U^*_{ei}e^{-im_i^2L/2E}\) gives

\[
P=\sum_{ij}Q_{e\mu;ji}\,e^{-i\varphi_{ij}} .
\]

Antineutrinos have \(Q^*\) in place of \(Q\). Each pair \(i>j\) therefore contributes \(4\,\mathrm{Im}\,Q_{e\mu;ji}\sin\varphi_{ij}\) to the difference:

\[
P-\bar P=4J(\sin\varphi_{21}+\sin\varphi_{32}-\sin\varphi_{31}).
\]

Since \(\varphi_{31}=\varphi_{21}+\varphi_{32}\), the bracket equals
\(2\sin\frac{\varphi_{31}}2\left[\cos\frac{\varphi_{21}-\varphi_{32}}2-\cos\frac{\varphi_{21}+\varphi_{32}}2\right]\), and so

\[
P-\bar P=16J\sin\frac{\varphi_{21}}2\sin\frac{\varphi_{31}}2\sin\frac{\varphi_{32}}2 .
\]

At short distance this becomes \(2J\varphi_{21}\varphi_{31}\varphi_{32}\), which grows as \(L^3\).

## Part (f): CP violation with two generations

**Question.** For \(n=2\) Majorana neutrinos, take a rotation by \(\theta\) times \(\mathrm{diag}(1,e^{i\alpha/2})\). Evaluate \(I=\mathrm{Im}(M_{ee}M_{\mu\mu}M^{*2}_{e\mu})\). When does it vanish?

**Answer.** Charged-lepton phases cancel in \(I\). With \(c=\cos\theta\), \(s=\sin\theta\), the definition of \(M\) gives

\[
M_{e\mu}=cs(m_2e^{-i\alpha}-m_1),\qquad M_{ee}M_{\mu\mu}-M_{e\mu}^2=\det M=m_1m_2e^{-i\alpha}.
\]

Substituting for \(M_{ee}M_{\mu\mu}\) leaves the real term \(|M_{e\mu}|^4\), which drops out, and

\[
\begin{aligned}
I&=m_1m_2c^2s^2\,\mathrm{Im}\left[e^{-i\alpha}(m_2e^{i\alpha}-m_1)^2\right]\\
&=m_1m_2c^2s^2\,\mathrm{Im}\left[m_2^2e^{i\alpha}-2m_1m_2+m_1^2e^{-i\alpha}\right]\\
&=m_1m_2(m_2^2-m_1^2)\,c^2s^2\sin\alpha .
\end{aligned}
\]

It vanishes for zero mixing, a massless neutrino, equal masses, or \(\alpha=0,\pi\). At \(\alpha=\pi\) the matrix \(M\) is real, so a complex entry in \(U\) does not by itself imply CP violation. Otherwise one Majorana phase violates CP where no Dirac phase exists.

## Part (g): numbers

**Question.** Take \(\theta_{12}=35^\circ\), \(\theta_{23}=45^\circ\), \(\theta_{13}=10^\circ\), \(\delta=60^\circ\), neutrino masses \(1,2,3\,m_0\) and \(L/2E=0.2/m_0^2\). Evaluate \(J\) and the oscillation asymmetry. What do Majorana phases \(\alpha_{21}=90^\circ\), \(\alpha_{31}=180^\circ\) change?

**Answer.** These are round model parameters. The formula of part (d) gives

\[
J=0.4698\times0.5\times0.1684\times0.8660=0.0343,
\]

which is 36% of the maximum. The triangle has sides 0.374, 0.309 and 0.121; its area from these lengths alone is 0.0171, equal to \(J/2\).

The squared-mass differences are \(\Delta_{21}=3\), \(\Delta_{31}=8\), \(\Delta_{32}=5\) in units of \(m_0^2\), so the triple product of part (e) has imaginary part \(0.03426\times120=4.11\,m_0^6\). The oscillation phases are 0.6, 1.6 and 1.0 rad, and

\[
P-\bar P=16(0.03426)\sin(0.3)\sin(0.8)\sin(0.5)=0.0557 .
\]

Direct evolution gives \(P=0.1136\) and \(\bar P=0.0579\), with the same difference.

The Majorana phases leave \(P\) at 0.1136. They multiply columns of \(U\) and cancel in \(M^\dagger M=UD^2U^\dagger\), which governs this evolution. They do not cancel in \(M_{ee}=\sum_i(U^*_{ei})^2m_i\), whose three terms have moduli 0.651, 0.638 and 0.090 \(m_0\). Without Majorana phases the two large terms are parallel and \(|M_{ee}|=1.246\,m_0\); with them these terms are at right angles and \(|M_{ee}|=0.999\,m_0\).

All these counts assume a unitary \(n\times n\) matrix. If the light neutrinos also mix with additional states, the \(n\times n\) block is in general not unitary, and the count must be made for the full mixing matrix.

## Values computed for the example and the checks

```
Counts from ranks: n, kind, all parameters of U, angles, phases
  n=2 Dirac    total= 1 angles= 1 phases= 0
  n=2 Majorana total= 2 angles= 1 phases= 1
  n=3 Dirac    total= 4 angles= 3 phases= 1
  n=3 Majorana total= 6 angles= 3 phases= 3
  n=4 Dirac    total= 9 angles= 6 phases= 3
  n=4 Majorana total=12 angles= 6 phases= 6
  n=5 Dirac    total=16 angles=10 phases= 6
  n=5 Majorana total=20 angles=10 phases=10
Majorana phases, n=3, one massless neutrino: 2
Dirac phases, n=3, two degenerate neutrinos: 0
theta12, theta23, theta13, delta (degrees): 35.0 45.0 10.0 60.0
Moduli |U|, rows e, mu, tau:
  0.80671  0.56486  0.17365
  0.46412  0.54742  0.69636
  0.36581  0.61746  0.69636
J from the quartet = 0.034263
J from the angles  = 0.034263
Largest possible |J| = 0.096225;  J/maximum = 0.3561
Largest |Im U| after rephasing, delta=60 deg: 0.66863
Triangle sides |U_ei U_mui*|: 0.37441 0.30922 0.12092
Triangle area (Heron) = 0.017132
Neutrino masses (m0): 1.0 2.0 3.0   charged-lepton masses (m0): 1.0 2.0 4.0
Products of squared-mass differences (m0^6): nu 120, charged 540
Im(H_emu H_mutau H_taue) = 4.11160 m0^6
Im det[H_l, H_nu] = 4440.528 m0^12
L/2E = 0.2 /m0^2; phi21, phi31, phi32 (rad) = 0.60, 1.60, 1.00
P(nu_e->nu_mu) = 0.113641, antineutrinos = 0.057923
Difference = 0.055718, from J = 0.055718
Majorana phases alpha21, alpha31 (degrees): 90 180
P(nu_e->nu_mu) with these phases = 0.113641
|M_ee| without them = 1.24615 m0, with them = 0.99888 m0
Two generations: theta=35 deg, alpha=90 deg, masses 1 and 2 m0
  Im(M_ee M_mumu M_emu*^2) = 1.32453 m0^4
```
